# The two-thirds rule for spin-orbit splitting at L in germanium: test program

```python
"""
Result under test: a p-derived valence triplet at Gamma splits by
Delta0 = 3*lam/2, while the L3' doublet at L splits by Delta1 = lam to first
order, so Delta1/Delta0 = 2/3. The spin-orbit operator is lam * L.S, hbar = 1.
The test crystal is a diamond lattice with one s and three p orbitals per atom.
Vss, Vsp, Vpps, Vppp are nearest-neighbour hopping energies; Es, Ep are site
energies; Sps, Spp are sigma and pi overlaps of neighbouring p orbitals.
All energies are in eV. Wave vectors are in units of 1/(cubic cell edge).
The band parameters are round model values, not a fit to a material.
"""
import numpy as np
import sympy as sp
from scipy.linalg import eigh, block_diag

# Angular momentum matrices from the differential operator -i r x grad.
coords = sp.symbols("x y z", real=True)


def angular_matrix(axis):
    b, c = (axis + 1) % 3, (axis + 2) % 3
    matrix = np.zeros((3, 3), complex)
    for column, function in enumerate(coords):
        image = -sp.I * (coords[b] * sp.diff(function, coords[c])
                         - coords[c] * sp.diff(function, coords[b]))
        for row, coordinate in enumerate(coords):
            matrix[row, column] = complex(sp.diff(image, coordinate))
    return matrix


L = [angular_matrix(i) for i in range(3)]
spin = [np.array([[0, 1], [1, 0]], complex) / 2,
        np.array([[0, -1j], [1j, 0]], complex) / 2,
        np.array([[1, 0], [0, -1]], complex) / 2]
LS = sum(np.kron(L[i], spin[i]) for i in range(3))

# Projection on the two p directions perpendicular to [111].
axis111 = np.ones(3) / np.sqrt(3)
e1 = np.array([1, -1, 0]) / np.sqrt(2)
e2 = np.cross(axis111, e1)
doublet = np.column_stack([e1, e2])


def component(operators, direction):
    return sum(direction[i] * operators[i] for i in range(3))


for direction in (e1, e2):
    projected = doublet.T @ component(L, direction) @ doublet
    assert np.allclose(projected, 0, atol=1e-13)
Lz_eigs = np.linalg.eigvalsh(doublet.T @ component(L, axis111) @ doublet)
assert np.allclose(Lz_eigs, [-1, 1], atol=1e-13)
doublet_spin = np.kron(doublet, np.eye(2))
LS_doublet = np.linalg.eigvalsh(doublet_spin.T @ LS @ doublet_spin)
LS_triplet = np.linalg.eigvalsh(LS)
assert np.allclose(LS_triplet, [-1, -1, .5, .5, .5, .5], atol=1e-13)
assert np.allclose(LS_doublet, [-.5, -.5, .5, .5], atol=1e-13)

# Inputs for the comparison and the resulting first-order prediction.
delta0_input = 0.29
measured_rough = 0.20
lam = 2 * delta0_input / 3
prediction = lam * (LS_doublet[-1] - LS_doublet[0])

# One p shell with its [111] orbital lowered by D.
z_projector = np.kron(np.outer(axis111, axis111), np.eye(2))


def shell_split(D):
    levels = np.linalg.eigvalsh(lam * LS - D * z_projector)
    return levels[5] - levels[3]


def shell_formula(D):
    return (1.5 * lam + D - np.sqrt((D - lam / 2)**2 + 2 * lam**2)) / 2


for D in (0, 0.05, 0.2, 1, 5, 20):
    assert abs(shell_split(D) - shell_formula(D)) < 1e-12
assert abs(shell_split(20) - (lam - lam**2 / 40)) < 1e-4 * lam

# Diamond-lattice Hamiltonian.
Es, Ep = -8.0, 0.0
Vss, Vsp, Vpps, Vppp = -1.7, 2.3, 2.8, -0.7
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4


def neighbour_block(k, ss, sp_value, sigma, pi):
    total = np.zeros((4, 4), complex)
    for bond in bonds:
        n = bond / np.linalg.norm(bond)
        block = np.zeros((4, 4))
        block[0, 0] = ss
        block[0, 1:] = sp_value * n
        block[1:, 0] = -sp_value * n
        block[1:, 1:] = (sigma - pi) * np.outer(n, n) + pi * np.eye(3)
        total += np.exp(1j * np.dot(k, bond)) * block
    return total


def two_atom_matrix(diagonal, off):
    return np.block([[np.diag(diagonal), off],
                     [off.conj().T, np.diag(diagonal)]])


def orbital_hamiltonian(k):
    return two_atom_matrix([Es, Ep, Ep, Ep],
                           neighbour_block(k, Vss, Vsp, Vpps, Vppp))


crystal_L = []
for matrix in L:
    atom = block_diag(np.zeros((1, 1)), matrix)
    crystal_L.append(block_diag(atom, atom))
crystal_LS = sum(np.kron(crystal_L[i], spin[i]) for i in range(3))
axial_LS = np.kron(component(crystal_L, axis111), component(spin, axis111))


def bands(k, strength, coupling=crystal_LS, overlap=None):
    H = np.kron(orbital_hamiltonian(k), np.eye(2)) + strength * coupling
    return eigh(H, overlap, eigvals_only=True)


def gamma_split(levels):
    return levels[7] - levels[3]


def upper_split(levels):
    return levels[7] - levels[5]


k_gamma = np.zeros(3)
k_L = np.pi * np.ones(3)
delta0_bands = gamma_split(bands(k_gamma, lam))
delta1_bands = upper_split(bands(k_L, lam))
assert abs(delta0_bands - delta0_input) < 1e-11
weak = 1e-4
weak_ratio = (upper_split(bands(k_L, weak))
              / gamma_split(bands(k_gamma, weak)))
assert abs(weak_ratio - 2 / 3) < 2e-5

# Without transverse terms the L splitting is lam at any of these strengths.
for strength in (0.05, lam, 0.4):
    axial_split = upper_split(bands(k_L, strength, axial_LS))
    assert abs(axial_split - strength) < 1e-11

# Orbital energies and the states that spin-orbit coupling connects to L3'.
levels_L, vectors_L = np.linalg.eigh(orbital_hamiltonian(k_L))
E_gamma = np.linalg.eigvalsh(orbital_hamiltonian(k_gamma))[3]
E_L3 = Ep - (4 * Vpps + 2 * Vppp) / 3
assert np.allclose(levels_L[2:4], E_L3, atol=1e-12)
assert abs((E_L3 - E_gamma) - 2 * Vppp) < 1e-12
z_hop = (2 * Vpps - 8 * Vppp) / 3
odd_block = np.array([[Es + 2 * Vss, 2 * Vsp],
                      [2 * Vsp, Ep + z_hop]])
even_block = np.array([[Es - 2 * Vss, 2 * Vsp],
                       [2 * Vsp, Ep - z_hop]])
odd_levels = np.linalg.eigvalsh(odd_block)
even_levels = np.linalg.eigvalsh(even_block)
assert np.allclose(levels_L[[0, 7]], odd_levels, atol=1e-12)
assert np.allclose(levels_L[[1, 4]], even_levels, atol=1e-12)
L3_states = np.kron(vectors_L[:, 2:4], np.eye(2))


def coupling_to(index):
    other = np.kron(vectors_L[:, [index]], np.eye(2))
    return np.linalg.norm(L3_states.conj().T @ crystal_LS @ other)


assert max(coupling_to(i) for i in (1, 4, 5, 6)) < 1e-12
assert min(coupling_to(i) for i in (0, 7)) > 0.05

# Second-order shift from the L2' block, checked against all 16 bands.
resolvent = np.linalg.inv(odd_block - E_L3 * np.eye(2))[1, 1]


def second_order_split(strength):
    return strength + strength**2 * resolvent / 2


error_full = abs(upper_split(bands(k_L, lam)) - second_order_split(lam))
error_half = abs(upper_split(bands(k_L, lam / 2))
                 - second_order_split(lam / 2))
assert error_full < 1e-4
assert 7 < error_full / error_half < 9

# Splitting of the upper two valence pairs on the line from Gamma to L.
fractions = [0.01, 0.10, 0.25, 0.50, 0.75, 1.00]
line_splits = [upper_split(bands(t * k_L, lam)) for t in fractions]
assert line_splits[0] < 0.5 * lam
assert all(abs(value / lam - 1) < 0.10 for value in line_splits[3:])

# Unequal normalization caused by overlap of neighbouring p orbitals.
# The overlaps are illustrative, smaller in size than those of free-atom
# germanium 4p orbitals, so the result is no estimate for germanium.
# Changes that overlap makes in the spin-orbit matrix elements are left out.
Sps, Spp = -0.20, 0.05


def overlap_matrix(k):
    off = neighbour_block(k, 0, 0, Sps, Spp)
    return np.kron(two_atom_matrix(np.ones(4), off), np.eye(2))


norm_gamma = 1 - (4 * Sps + 8 * Spp) / 3
norm_L = 1 - (4 * Sps + 2 * Spp) / 3
overlap_ratio = 2 * norm_gamma / (3 * norm_L)
S_gamma, S_L = overlap_matrix(k_gamma), overlap_matrix(k_L)
assert min(np.linalg.eigvalsh(S_gamma)[0], np.linalg.eigvalsh(S_L)[0]) > 0
computed_ratio = (upper_split(bands(k_L, weak, overlap=S_L))
                  / gamma_split(bands(k_gamma, weak, overlap=S_gamma)))
assert abs(computed_ratio - overlap_ratio) < 1e-4

print("COMPARISON FOR GERMANIUM")
print(f"input Delta0 = {delta0_input:.2f} eV")
print(f"lambda = {lam:.4f} eV")
print(f"Gamma upper level shift = {lam * LS_triplet[-1]:+.4f} eV")
print(f"Gamma lower level shift = {lam * LS_triplet[0]:+.4f} eV")
print(f"L level shifts = {lam * LS_doublet[0]:+.4f}, "
      f"{lam * LS_doublet[-1]:+.4f} eV")
print(f"predicted Delta1 = {prediction:.4f} eV")
print(f"rough measured Delta1 (input) = {measured_rough:.2f} eV")
print(f"prediction minus rough value = {prediction-measured_rough:+.4f} eV")
print(f"relative difference = {100*(prediction/measured_rough-1):+.1f} %")
print(f"Delta1 change for 0.005 eV in Delta0 = {0.005*2/3:.4f} eV")
print("ONE P SHELL, Z' LOWERED BY D")
for D in (0, 0.2, 1, 5):
    print(f"D = {D:.1f} eV: upper splitting = {shell_split(D):.4f} eV")
print("ROUND-PARAMETER SP3 CRYSTAL")
print(f"Es, Ep = {Es:.1f}, {Ep:.1f} eV")
print(f"Vss, Vsp = {Vss:.1f}, {Vsp:.1f} eV")
print(f"Vpps, Vppp = {Vpps:.1f}, {Vppp:.1f} eV")
print(f"Gamma25' energy = {E_gamma:.3f} eV")
print(f"L3' energy = {E_L3:.3f} eV")
print(f"L2' energies = {odd_levels[0]:.3f}, {odd_levels[1]:.3f} eV")
print(f"L1 energies = {even_levels[0]:.3f}, {even_levels[1]:.3f} eV")
print(f"weak-coupling Delta1/Delta0 = {weak_ratio:.5f}")
print(f"Delta0 from bands = {delta0_bands:.4f} eV")
print(f"Delta1 from bands = {delta1_bands:.5f} eV")
print(f"Delta1 to second order = {second_order_split(lam):.5f} eV")
print(f"L2' mixing changes Delta1 by {delta1_bands-lam:+.5f} eV")
print("UPPER VALENCE SPLITTING FROM GAMMA TO L")
for t, value in zip(fractions, line_splits):
    print(f"fraction {t:.2f}: splitting = {value:.4f} eV")
print("SMALL-OVERLAP EXAMPLE, NORMS ONLY, FIRST ORDER")
print(f"sigma, pi overlaps = {Sps:.2f}, {Spp:.2f}")
print(f"norms at Gamma, L = {norm_gamma:.4f}, {norm_L:.4f}")
print(f"Delta1/Delta0 with overlap = {overlap_ratio:.4f}")
print(f"Delta1 with overlap = {overlap_ratio*delta0_input:.4f} eV")
print(f"change from two-thirds rule = {100*(1.5*overlap_ratio-1):+.1f} %")
print("all assertions hold")
```

Printed output:

```
COMPARISON FOR GERMANIUM
input Delta0 = 0.29 eV
lambda = 0.1933 eV
Gamma upper level shift = +0.0967 eV
Gamma lower level shift = -0.1933 eV
L level shifts = -0.0967, +0.0967 eV
predicted Delta1 = 0.1933 eV
rough measured Delta1 (input) = 0.20 eV
prediction minus rough value = -0.0067 eV
relative difference = -3.3 %
Delta1 change for 0.005 eV in Delta0 = 0.0033 eV
ONE P SHELL, Z' LOWERED BY D
D = 0.0 eV: upper splitting = 0.0000 eV
D = 0.2 eV: upper splitting = 0.0989 eV
D = 1.0 eV: upper splitting = 0.1731 eV
D = 5.0 eV: upper splitting = 0.1895 eV
ROUND-PARAMETER SP3 CRYSTAL
Es, Ep = -8.0, 0.0 eV
Vss, Vsp = -1.7, 2.3 eV
Vpps, Vppp = 2.8, -0.7 eV
Gamma25' energy = -1.867 eV
L3' energy = -3.267 eV
L2' energies = -12.689, 5.022 eV
L1 energies = -8.787, 0.454 eV
weak-coupling Delta1/Delta0 = 0.66667
Delta0 from bands = 0.2900 eV
Delta1 from bands = 0.19525 eV
Delta1 to second order = 0.19528 eV
L2' mixing changes Delta1 by +0.00192 eV
UPPER VALENCE SPLITTING FROM GAMMA TO L
fraction 0.01: splitting = 0.0062 eV
fraction 0.10: splitting = 0.1674 eV
fraction 0.25: splitting = 0.1914 eV
fraction 0.50: splitting = 0.1947 eV
fraction 0.75: splitting = 0.1952 eV
fraction 1.00: splitting = 0.1953 eV
SMALL-OVERLAP EXAMPLE, NORMS ONLY, FIRST ORDER
sigma, pi overlaps = -0.20, 0.05
norms at Gamma, L = 1.1333, 1.2333
Delta1/Delta0 with overlap = 0.6126
Delta1 with overlap = 0.1777 eV
change from two-thirds rule = -8.1 %
all assertions hold
```
